# Four-Probe Resistance of a Perfect Wire with Two Absorbing Probes: a numerical check

```python
"""
Four-probe resistance of a perfect one-channel wire with two voltage probes.
Result under test: R = (h/2e^2) * eps/(2-eps).
eps: probability that a probe absorbs a passing electron; otherwise it passes.
Terminals: 0 left contact, 1 right contact, 2 left probe, 3 right probe.
Dimensionless resistances are in units of h/(2e^2); potentials are scaled
so that the left contact has 1 and the right contact has 0.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag


def two_mode_coupler(eps):
    """Ports: wire left, wire right, two probe modes; no wire reflection."""
    t, s = np.sqrt(1 - eps), np.sqrt(eps)
    return np.array([[0, t, s, 0], [t, 0, 0, s],
                     [s, 0, 0, -t], [0, s, -t, 0]], dtype=complex)


def one_mode_coupler(eps):
    """Symmetric probe with one mode; it necessarily reflects in the wire."""
    root = np.sqrt(1 - 2 * eps)
    a, b, s = (root - 1) / 2, (root + 1) / 2, np.sqrt(eps)
    return np.array([[a, b, s], [b, a, s], [s, s, -root]], dtype=complex)


def transmissions(coupler, phase):
    """Join two couplers by a wire of given phase; sum |S|^2 by terminal."""
    n = len(coupler)
    both = block_diag(coupler, coupler)
    inner = [1, n]
    outer = [0] + list(range(2, n)) + [n + 1] + list(range(n + 2, 2 * n))
    labels = [0] + [2] * (n - 2) + [1] + [3] * (n - 2)
    link = np.exp(1j * phase) * np.array([[0, 1], [1, 0]])
    s_ii = both[np.ix_(inner, inner)]
    s_io = both[np.ix_(inner, outer)]
    s_oi = both[np.ix_(outer, inner)]
    total = both[np.ix_(outer, outer)] + s_oi @ link @ np.linalg.solve(
        np.eye(2) - s_ii @ link, s_io)
    assert np.allclose(total.conj().T @ total, np.eye(len(outer)), atol=1e-10)
    member = np.zeros((4, len(outer)))
    member[labels, np.arange(len(outer))] = 1
    return member @ np.abs(total) ** 2 @ member.T


def solve_terminals(trans):
    """Impose zero probe currents; return potentials and left-contact current."""
    off = trans - np.diag(np.diag(trans))
    cond = np.diag(off.sum(axis=1)) - off
    mu = np.array([1.0, 0.0, 0.0, 0.0])
    mu[2:] = np.linalg.solve(cond[2:, 2:], -cond[2:, :2] @ mu[:2])
    return mu, cond[0] @ mu


def four_probe(trans):
    mu, current = solve_terminals(trans)
    return (mu[2] - mu[3]) / current


def occupation_network(elements):
    """Chain of (absorption, reflection) elements; solve all occupations."""
    n = len(elements)
    size = 2 * (n + 1)
    mat, rhs = np.zeros((size, size)), np.zeros(size)
    mat[0, 0], rhs[0] = 1, 1
    mat[1, size - 1] = 1
    for k, (eps, refl) in enumerate(elements):
        right_in, left_in = k, n + 1 + k + 1
        right_out, left_out = k + 1, n + 1 + k
        passed = 1 - eps - refl
        row = 2 + 2 * k
        mat[row, right_out] = 1
        mat[row, right_in] -= passed + eps / 2
        mat[row, left_in] -= refl + eps / 2
        mat[row + 1, left_out] = 1
        mat[row + 1, left_in] -= passed + eps / 2
        mat[row + 1, right_in] -= refl + eps / 2
    solution = np.linalg.solve(mat, rhs)
    right, left = solution[:n + 1], solution[n + 1:]
    probe = (right[:-1] + left[1:]) / 2
    return right, left, probe


def network_resistance(elements):
    right, left, probe = occupation_network(elements)
    return (probe[0] - probe[-1]) / (right[0] - left[0])


def random_histories(eps, count, rng):
    """Follow electrons from the left contact, counting probe absorptions."""
    gap = np.zeros(count, dtype=int)
    direction = np.ones(count, dtype=int)
    visits = np.zeros((count, 2))
    crossed = np.zeros(count)
    active = np.arange(count)
    while len(active):
        g, d = gap[active], direction[active]
        probe = np.where(d > 0, g, g - 1)
        caught = rng.random(len(active)) < eps
        visits[active[caught], probe[caught]] += 1
        d = np.where(caught, rng.choice([-1, 1], len(active)), d)
        g = np.where(d > 0, probe + 1, probe)
        gap[active], direction[active] = g, d
        out_right, out_left = (g == 2) & (d > 0), (g == 0) & (d < 0)
        crossed[active[out_right]] = 1
        active = active[~(out_right | out_left)]
    return visits, crossed


def formula(eps):
    return eps / (2 - eps)


# Scattering matrices: result, potentials and independence of phase
for eps in (0.03, 0.2, 0.4, 0.75, 1.0):
    for phase in (0.0, 0.7, 1.9):
        trans = transmissions(two_mode_coupler(eps), phase)
        mu, current = solve_terminals(trans)
        assert abs(four_probe(trans) - formula(eps)) < 1e-10
        assert abs(mu[2] - (1 + eps) / (2 + eps)) < 1e-10
        assert abs(mu[2] + mu[3] - 1) < 1e-10
        assert abs(1 / current - (2 + eps) / (2 - eps)) < 1e-10

# Random electron histories, with a five-standard-error tolerance
rng = np.random.default_rng(2718)
eps = 0.4
visits, crossed = random_histories(eps, 400000, rng)
difference = (visits[:, 0] - visits[:, 1]) / (2 * eps)
mc_resistance = difference.mean() / crossed.mean()
residual = difference - mc_resistance * crossed
mc_error = residual.std() / np.sqrt(len(crossed)) / crossed.mean()
assert mc_error < 0.005
assert abs(mc_resistance - formula(eps)) < 5 * mc_error
mc_cross_error = crossed.std() / np.sqrt(len(crossed))
assert abs(crossed.mean() - (2 - eps) / (2 + eps)) < 5 * mc_cross_error

# One probe as a scatterer, midpoint potential, unequal probes, added scatterer
for eps_a, eps_b in ((0.2, 0.7), (0.4, 0.4), (1.0, 0.1)):
    right, left, probe = occupation_network([(eps_a, 0), (eps_b, 0)])
    mean = (right + left) / 2
    flux = right[0] - left[0]
    assert abs((mean[0] - mean[1]) / flux - formula(eps_a)) < 1e-10
    assert np.allclose(probe, (mean[:-1] + mean[1:]) / 2, atol=1e-12)
    average = (formula(eps_a) + formula(eps_b)) / 2
    assert abs(network_resistance([(eps_a, 0), (eps_b, 0)]) - average) < 1e-10
    with_barrier = network_resistance([(eps_a, 0), (0, 0.3), (eps_b, 0)])
    assert abs(with_barrier - average - 0.3 / 0.7) < 1e-10

# One-mode probes: phase-averaged transmissions and coherent weak-coupling limit
phases = np.arange(256) * np.pi / 256
for eps_one in (0.1, 0.4, 0.5):
    mean_trans = np.mean([transmissions(one_mode_coupler(eps_one), p)
                          for p in phases], axis=0)
    root = np.sqrt(1 - 2 * eps_one)
    assert abs(four_probe(mean_trans) - (1 - root) / (1 + root)) < 1e-9
weak = 0.001
for phase in (0.0, 0.4, 1.0, np.pi / 2):
    ratio = four_probe(transmissions(one_mode_coupler(weak), phase)) / (weak / 2)
    assert abs(ratio - (1 - np.cos(2 * phase))) < 0.01  # corrections O(weak)

# Worked example: rough regime of a GaAs wire at liquid-helium temperature
eps = 0.4
drive = 100e-6
temperature = 4.2
mass_ratio = 0.067
fermi_mev, spacing_mev = 5.0, 20.0
separation_nm, backscatter_nm = 500.0, 10000.0
unit_ohm = const.h / (2 * const.e ** 2)
mu, current = solve_terminals(transmissions(two_mode_coupler(eps), 0.7))
current_amp = current * drive / unit_ohm
r_four = (mu[2] - mu[3]) * drive / current_amp
r_two = drive / current_amp
gaussian = r_four * 4 * np.pi * const.epsilon_0 / 100

# Distributed backscattering between the probes
slices = 200
slice_reflection = separation_nm / backscatter_nm / slices
r_dirty = network_resistance([(eps, 0)] + [(0, slice_reflection)] * slices
                             + [(eps, 0)])
added = r_dirty - formula(eps)
assert abs(added / (separation_nm / backscatter_nm) - 1) < 1e-3

# Reflecting one-mode contacts, coherent and thermally averaged
coherent = [four_probe(transmissions(one_mode_coupler(eps), p)) for p in phases]
mean_trans = np.mean([transmissions(one_mode_coupler(eps), p)
                      for p in phases], axis=0)
r_phase_average = four_probe(mean_trans)
mass = mass_ratio * const.m_e
fermi = fermi_mev * 1e-3 * const.e
kt = const.k * temperature
velocity = np.sqrt(2 * fermi / mass)
wavelength_nm = const.h / (mass * velocity) * 1e9
thermal_nm = const.hbar * velocity / kt * 1e9
energies = np.linspace(1e-6 * fermi, fermi + 20 * kt, 2401)
weights = 1 / (4 * kt * np.cosh((energies - fermi) / (2 * kt)) ** 2)
weights *= energies[1] - energies[0]
weights[[0, -1]] /= 2
thermal_trans = np.zeros((4, 4))
for energy, weight in zip(energies, weights):
    phase = np.sqrt(2 * mass * energy) / const.hbar * separation_nm * 1e-9
    thermal_trans += weight * transmissions(one_mode_coupler(eps), phase)
r_thermal = four_probe(thermal_trans)
assert abs(r_thermal - r_phase_average) < 0.01  # residual thermal interference

# Thermal tails of the two lowest subbands
bottom_loss = 1 / (np.exp(fermi / kt) + 1)
second_band = 1 / (np.exp((spacing_mev * 1e-3 * const.e - fermi) / kt) + 1)
assert abs(weights.sum() - (1 - bottom_loss)) < 1e-6
assert bottom_loss < 1e-4 and second_band < 1e-10

print("WORKED EXAMPLE: INPUTS")
print(f"absorption probability eps = {eps:.2f}")
print(f"drive between current contacts = {drive*1e6:.1f} uV")
print(f"temperature = {temperature:.1f} K")
print(f"effective mass = {mass_ratio:.3f} electron masses (rough)")
print(f"Fermi energy above band bottom = {fermi_mev:.1f} meV (rough)")
print(f"subband spacing = {spacing_mev:.1f} meV (rough)")
print(f"probe separation = {separation_nm:.0f} nm")
print(f"backscattering length = {backscatter_nm:.0f} nm (rough)")
print("IDEAL MODEL")
print(f"resistance unit h/(2e^2) = {unit_ohm:.2f} ohm")
print(f"scaled potential of left probe = {mu[2]:.5f}")
print(f"scaled potential of right probe = {mu[3]:.5f}")
print(f"left probe voltage magnitude = {mu[2]*drive*1e6:.3f} uV")
print(f"right probe voltage magnitude = {mu[3]*drive*1e6:.3f} uV")
print(f"probe voltage difference = {(mu[2]-mu[3])*drive*1e6:.3f} uV")
print(f"scaled current = {current:.5f}")
print(f"current = {current_amp*1e9:.4f} nA")
print(f"four-probe resistance = {r_four:.2f} ohm")
print(f"four-probe resistance, Gaussian = {gaussian:.4e} s/cm")
print(f"two-terminal resistance = {r_two:.2f} ohm")
print("RESISTANCE AGAINST ABSORPTION")
for value in (0.01, 0.1, 0.4, 0.7, 1.0):
    scaled = four_probe(transmissions(two_mode_coupler(value), 0.7))
    print(f"eps = {value:.2f}: {scaled:.5f} h/(2e^2), {scaled*unit_ohm:.2f} ohm")
print("RANDOM HISTORIES at eps = 0.40")
print(f"number of electrons = {len(crossed)}")
print(f"four-probe resistance = {mc_resistance:.4f} h/(2e^2)")
print(f"its standard error = {mc_error:.4f} h/(2e^2)")
print(f"fraction reaching right contact = {crossed.mean():.4f}")
print(f"its standard error = {mc_cross_error:.4f}")
print("NEGLECTED EFFECTS")
print(f"added backscattering resistance, incoherent sum = {added*unit_ohm:.1f} ohm")
print(f"relative to ideal result = {100*added/formula(eps):.1f} percent")
print(f"Fermi wavelength = {wavelength_nm:.1f} nm")
print(f"thermal length hbar v/(kT) = {thermal_nm:.1f} nm")
print(f"one-mode contacts, coherent minimum = {min(coherent)*unit_ohm:.1f} ohm")
print(f"one-mode contacts, coherent maximum = {max(coherent)*unit_ohm:.1f} ohm")
print(f"one-mode contacts, from phase-averaged transmissions = {r_phase_average*unit_ohm:.1f} ohm")
print(f"one-mode contacts at 4.2 K = {r_thermal*unit_ohm:.1f} ohm")
print(f"4.2 K change from ideal = {100*(r_thermal/formula(eps)-1):.1f} percent")
print(f"missing thermal weight at band bottom = {bottom_loss:.2e}")
print(f"occupation at second subband bottom = {second_band:.2e}")
print("finished without a failed check")
```

Running it gives:

```
WORKED EXAMPLE: INPUTS
absorption probability eps = 0.40
drive between current contacts = 100.0 uV
temperature = 4.2 K
effective mass = 0.067 electron masses (rough)
Fermi energy above band bottom = 5.0 meV (rough)
subband spacing = 20.0 meV (rough)
probe separation = 500 nm
backscattering length = 10000 nm (rough)
IDEAL MODEL
resistance unit h/(2e^2) = 12906.40 ohm
scaled potential of left probe = 0.58333
scaled potential of right probe = 0.41667
left probe voltage magnitude = 58.333 uV
right probe voltage magnitude = 41.667 uV
probe voltage difference = 16.667 uV
scaled current = 0.66667
current = 5.1654 nA
four-probe resistance = 3226.60 ohm
four-probe resistance, Gaussian = 3.5901e-09 s/cm
two-terminal resistance = 19359.61 ohm
RESISTANCE AGAINST ABSORPTION
eps = 0.01: 0.00503 h/(2e^2), 64.86 ohm
eps = 0.10: 0.05263 h/(2e^2), 679.28 ohm
eps = 0.40: 0.25000 h/(2e^2), 3226.60 ohm
eps = 0.70: 0.53846 h/(2e^2), 6949.60 ohm
eps = 1.00: 1.00000 h/(2e^2), 12906.40 ohm
RANDOM HISTORIES at eps = 0.40
number of electrons = 400000
four-probe resistance = 0.2493 h/(2e^2)
its standard error = 0.0022 h/(2e^2)
fraction reaching right contact = 0.6660
its standard error = 0.0007
NEGLECTED EFFECTS
added backscattering resistance, incoherent sum = 645.5 ohm
relative to ideal result = 20.0 percent
Fermi wavelength = 67.0 nm
thermal length hbar v/(kT) = 294.7 nm
one-mode contacts, coherent minimum = 0.0 ohm
one-mode contacts, coherent maximum = 9002.4 ohm
one-mode contacts, from phase-averaged transmissions = 4929.8 ohm
one-mode contacts at 4.2 K = 4927.5 ohm
4.2 K change from ideal = 52.7 percent
missing thermal weight at band bottom = 1.00e-06
occupation at second subband bottom = 1.00e-18
finished without a failed check
```
